# Why a band gap breaks velocity-proportional electronic stopping for slow ions

## Question

I am estimating how protons from a hydrogen ion source slow down in a lithium fluoride coating. I have an electronic stopping value at 5 keV and have scaled it in proportion to speed down to 250 eV, since slow-ion electronic stopping is supposed to be a friction force. A colleague objects that LiF has a gap of about 14 eV, and that energy and momentum conservation forbid the friction law.

I do not see how. Even a 250 eV proton has far more energy than the gap. What does conservation forbid, and is there a speed below which electronic stopping is strictly zero?

## Answer

The proton has enough energy. Its difficulty is that it must deliver that energy with a very large momentum, and the electrons respond weakly to such a transfer. A friction law that holds down to zero speed needs electronic excitations of arbitrarily small energy, which a metal has and an insulator lacks. Whether a strict threshold follows depends on what the lattice does with the momentum.

Below, \(S=-dE/dx\) is the electronic energy loss per path length, \(M\) and \(v\) are the proton's mass and speed, \(E=Mv^2/2\), \(m\) is the electron mass and \(A=e^2/4\pi\varepsilon_0\). The temperature is zero, and \(E_g\) is the lowest electronic excitation energy, taken as the gap. In LiF an exciton near 12.6 eV lies below the 14 eV gap; in the oscillator model below, that value would double \(S\) at 1 keV and raise it more than tenfold at 250 eV.

### What the ion's kinematics demand

Let the ion give up momentum \(\hbar\mathbf q\). Its energy loss is

\[
\hbar\omega=\frac{M v^2}{2}-\frac{|M\mathbf v-\hbar\mathbf q|^2}{2M}
=\hbar\mathbf q\cdot\mathbf v-\frac{\hbar^2q^2}{2M}.
\]

The electrons accept nothing below \(E_g\). Since \(\mathbf q\cdot\mathbf v\le qv\), we need \(\hbar qv-\hbar^2q^2/2M\ge E_g\). The smaller root of the corresponding quadratic equation is the least possible transfer:

\[
q_{\min}=\frac{Mv}{\hbar}\left[1-\sqrt{1-\frac{E_g}{E}}\right]\simeq\frac{E_g}{\hbar v}\qquad(E\gg E_g).
\]

At 250 eV the proton moves at \(2.19\times10^5\) m/s and \(E_g/\hbar v=97\ \mathrm{nm^{-1}}\); recoil raises this by 1.4 percent, so I drop recoil from here on. A wave number of 97 nm⁻¹ means structure on a scale of 0.01 nm, much finer than a valence orbital. In the time domain, the proton takes about 0.5 fs to cross 0.1 nm, some ten times \(\hbar/E_g\approx0.05\) fs, so the electrons largely follow its field and return to their ground state.

### Why a metal gives friction

Take a free-electron gas with Fermi wave number \(k_F\), and treat the ion's screened potential, with Fourier transform \(V_q\), to first order. The golden rule gives the absorbed power

\[
P=\int\!\frac{d^3q}{(2\pi)^3}\,\frac{2\pi}{\hbar}|V_q|^2\,\hbar\omega\,N(q,\omega),\qquad \omega=\mathbf q\cdot\mathbf v>0,
\]

where \(N\) counts, per volume and energy and with both spins, the jumps from an occupied \(\mathbf k\) to an empty \(\mathbf k+\mathbf q\).

Energy conservation fixes the component of \(\mathbf k\) along \(\mathbf q\), and its delta function contributes \(m/\hbar^2q\). The initial state needs \(k^2<k_F^2\). The final state has \(|\mathbf k+\mathbf q|^2=k^2+2m\omega/\hbar\), which must exceed \(k_F^2\). For small \(\omega\) and \(q<2k_F\), the transverse wave vector therefore lies in a ring of area \(2\pi m\omega/\hbar\), and

\[
N=\frac{2}{(2\pi)^3}\,\frac{m}{\hbar^2q}\,\frac{2\pi m\omega}{\hbar}=\frac{m^2\omega}{2\pi^2\hbar^3q}.
\]

The number of available jumps is proportional to \(\omega\), and so is the energy of each. With \(\omega=qv\mu\), \(d^3q=2\pi q^2\,dq\,d\mu\) and \(\int_0^1\mu^2d\mu=1/3\),

\[
P=\frac{m^2v^2}{12\pi^3\hbar^3}\int_0^{2k_F}q^3|V_q|^2dq,
\qquad S=\frac Pv\propto v .
\]

For static Thomas-Fermi screening, \(|V_q|=4\pi A/(q^2+k_s^2)\) with \(k_s^2=e^2mk_F/(\pi^2\varepsilon_0\hbar^2)\). Substituting \(t=q^2\) gives

\[
\int_0^{2k_F}\!\frac{q^3dq}{(q^2+k_s^2)^2}=\frac12\left[\ln(1+y)-\frac{y}{1+y}\right],\qquad y=\frac{4k_F^2}{k_s^2}.
\]

A gap removes the small-\(\omega\) jumps on which this counting rests.

### Free pairs: a strict threshold

Suppose the excitation is an electron and a hole with effective masses \(m_e,m_h\), whose momenta must add up to \(\hbar\mathbf q\) with no help from the lattice. Then

\[
E_g+\frac{\hbar^2k_e^2}{2m_e}+\frac{\hbar^2k_h^2}{2m_h}=\hbar(\mathbf k_e+\mathbf k_h)\cdot\mathbf v .
\]

Moving the right side over and completing both squares gives

\[
\frac{|\hbar\mathbf k_e-m_e\mathbf v|^2}{2m_e}+\frac{|\hbar\mathbf k_h-m_h\mathbf v|^2}{2m_h}
=\frac{(m_e+m_h)v^2}{2}-E_g\equiv\Delta .
\]

The left side cannot be negative, so pairs require

\[
v\ge v_{\rm th}=\sqrt{\frac{2E_g}{m_e+m_h}} .
\]

Just above threshold the result is still not friction. In the six pair coordinates the solutions form an ellipsoid whose volume grows as \(\Delta^3\), so the density of resonant pairs grows as \(\Delta^2\). By symmetry about the centre of the ellipsoid, their mean energy is \((m_e+m_h)v^2\). For a constant matrix element, dividing the power by \(v\) gives

\[
S\propto v\,(v^2-v_{\rm th}^2)^2 .
\]

I tested this by random sampling of pairs in units \(\hbar=E_g=1\), with masses 1 and 3. Between \(v^2=0.65\) and \(0.80\) the sampled stopping rose by a factor 4.47, against 4.44 from the law; at \(v^2=0.45\), below \(v_{\rm th}^2=0.5\), no sampled pair was resonant. If the gap is set to zero, this law becomes \(v^5\), but that power belongs to the constant matrix element. Without a gap \(q\) scales with \(v\), so a weight \(q^{-p}\) gives \(v^{5-p}\), and a bare Coulomb weight \(q^{-4}\) gives \(v\). Small excitation energies alone therefore do not guarantee friction: for a screened, short-range potential the linear law also used the Fermi surface.

For a 14 eV gap and round masses of 1 and 3 electron masses, \(v_{\rm th}=1.11\times10^6\) m/s, a proton energy of 6.4 keV. This should not be used as a cutoff for LiF. At threshold the pair has wave number \(2E_g/\hbar v_{\rm th}\approx38\ \mathrm{nm^{-1}}\), while \(2\pi/a\) is 15.7 nm⁻¹ for a cell of \(a=0.40\) nm. Parabolic bands do not extend that far.

### A crystal: no strict threshold from conservation

In a periodic crystal, electron momentum is conserved modulo a reciprocal vector. Take an ion moving along a reciprocal vector of length \(G\). A transfer \(q=NG\), with \(N\) an integer, lifts an electron vertically across the gap, and energy conservation then requires

\[
\hbar NGv_N=E_g\quad\Longrightarrow\quad v_N=\frac{E_g}{\hbar NG}.
\]

Larger \(N\) permits slower ions. Conservation thus leaves no keV threshold, only the nearly trivial requirement that \(E\) exceed about \(E_g\), where the neglected recoil matters. What falls is the matrix element \(\langle c|e^{iNGx}|v\rangle\) between the valence and conduction states.

For a one-dimensional crystal with potential \(-U\cos Gx\), \(a=0.40\) nm, and \(U=16.4\) eV chosen to give a 14 eV gap, the band-edge values are:

| \(N\) | proton energy | squared matrix element |
|---|---|---|
| 1 | 9.6 keV | 0.29 |
| 2 | 2.4 keV | 0.15 |
| 3 | 1.1 keV | 0.015 |
| 6 | 0.27 keV | \(6.6\times10^{-8}\) |

The slow transitions are allowed but very weak. That is suppression, not prohibition. The energies belong to this chain, with \(G=2\pi/a\); in the face-centred cubic lattice of LiF the shortest reciprocal vector is 27 nm⁻¹, which would put \(N=1\) at 3.2 keV.

### A solvable insulator

To obtain a stopping curve, consider the extreme of flat bands: \(n\) independent electrons per volume, each bound in an isotropic harmonic well with level spacing \(E_g\). The binding centre takes up any momentum. The ion is a bare charge \(e\) on a straight path \(\mathbf b+\mathbf vt\), treated to first order.

**Amplitude.** For a final state \(j\) at energy \(\hbar\omega\), expand the potential in plane waves. The time integral is

\[
\int dt\,e^{i(\omega-q_\parallel v)t}=\frac{2\pi}{v}\,\delta\!\left(q_\parallel-\frac{\omega}{v}\right),
\]

so

\[
c_j(\mathbf b)=-\frac{i}{\hbar v}\int\!\frac{d^2q_\perp}{(2\pi)^2}\,V_q\,\langle j|e^{i\mathbf q\cdot\mathbf r}|0\rangle\,e^{-i\mathbf q_\perp\cdot\mathbf b},\qquad q_\parallel=\frac{\omega}{v}.
\]

The condition \(q\ge\omega/v\) reappears here. Integrating \(|c_j|^2\) over impact parameters and using Parseval's theorem,

\[
S=n\sum_j\frac{\hbar\omega_j}{\hbar^2v^2}\int\!\frac{d^2q_\perp}{(2\pi)^2}|V_q|^2\,|\langle j|e^{i\mathbf q\cdot\mathbf r}|0\rangle|^2 .
\]

**Matrix element.** Choose one oscillator axis along \(\mathbf q\); the sum over degenerate states does not depend on this choice. With ladder operators \(a,a^\dagger\), \(e^{i\mathbf q\cdot\mathbf r}=e^{i\lambda(a+a^\dagger)}=e^{-\lambda^2/2}e^{i\lambda a^\dagger}e^{i\lambda a}\), where \(\lambda^2=\hbar^2q^2/(2mE_g)\equiv X\). Acting on the ground state, this gives level \(k\) the total strength

\[
P_k=e^{-X}\frac{X^k}{k!}.
\]

**Integration.** At fixed \(q_\parallel\), \(q_\perp dq_\perp=q\,dq\). With \(|V_q|^2=16\pi^2A^2/q^4\),

\[
S=\frac{8\pi nA^2}{\hbar^2v^2}\sum_{k\ge1}kE_g\int_{kE_g/\hbar v}^{\infty}\frac{dq}{q^3}P_k .
\]

Now \(dq/q^3=d(q^2)/(2q^4)=\hbar^2dX/(4mE_gX^2)\), and the lower limit becomes \(X=k^2x\) with

\[
x=\frac{E_g}{2mv^2}.
\]

Using \(k/k!=1/(k-1)!\),

\[
S=\frac{4\pi nA^2}{mv^2}L,\qquad
L=\frac12\sum_{k\ge1}\frac{1}{(k-1)!}\int_{k^2x}^{\infty}X^{k-2}e^{-X}dX .
\]

The \(k=1\) integral is the exponential integral \(E_1(x)\). A direct integration over time and impact parameter in real space agreed with this term's stopping within 1 percent at \(v=0.7\sqrt{E_g/m}\).

**Slow ions.** For \(x\gg1\), \(E_1(x)\simeq e^{-x}/x\), while the \(k=2\) integral is \(e^{-4x}\) and negligible. Since \(2x\,mv^2=E_g\),

\[
S\simeq\frac{4\pi nA^2}{E_g}\,e^{-E_g/2mv^2}.
\]

Keeping \(k=1\) and using \(dx/d\ln v=-2x\) and \(dE_1/dx=-e^{-x}/x\), the local power of speed is

\[
\frac{d\ln S}{d\ln v}\simeq-2+\frac{2e^{-x}}{E_1(x)} .
\]

**Fast ions.** For \(x\ll1\), \(E_1(x)\simeq-\gamma-\ln x\), with \(\gamma\) Euler's constant. For \(k\ge2\), the integrand in \(X\) is concentrated near \(k\), so the lower limit \(k^2x\) cuts off the sum near \(k=1/x\). Each term below the cutoff gives \((k-2)!/(k-1)!=1/(k-1)\), and their sum is about \(\ln(1/x)+\gamma\). Hence \(L\simeq\ln(2mv^2/E_g)\), the usual Bethe logarithm. The gap suppresses slow-ion stopping without removing fast-ion stopping.

### Numbers for your protons

I use rough LiF-like values: \(E_g=14\) eV and four formula units per 0.40 nm cubic cell, each with six fluorine p electrons. Then \(n=24/(0.40\ \mathrm{nm})^3=375\ \mathrm{nm^{-3}}\). The metal column is the linear law for a free-electron gas of the same density, with friction coefficient \(6.09\times10^{-15}\) kg/s.

| \(E\) (keV) | \(x\) | insulator \(S\) (eV/nm) | metal \(S\) (eV/nm) |
|---|---|---|---|
| 0.25 | 25.7 | \(4.6\times10^{-9}\) | 8.3 |
| 0.5 | 12.9 | 0.0017 | 11.8 |
| 1 | 6.43 | 0.99 | 16.6 |
| 2 | 3.21 | 22 | 23.5 |
| 5 | 1.29 | 130 | 37 |

At 1 keV the local power of speed is 12.6 in the insulator. In the metal it is 0.98, from a drag calculation that does not expand in \(v\).

Your extrapolation can be tried on the model itself. Scaling its 5 keV value to 1 keV gives \(130\times(4.38/9.79)\approx58\) eV/nm, whereas the model gives 0.99 eV/nm, or 1.7 percent of that.

At 5 keV the insulator column exceeds the metal column. The comparison is uneven there: the metal's ion is screened, while the insulator's is bare, and the model insulator has all its optical oscillator strength at the gap energy. Dividing by the square of a rough optical dielectric constant, 1.9, would bring 130 down to 36 eV/nm. That only indicates that screening could matter: the optical constant describes long waves at low frequency, whereas the transfers here have \(q\ge22\ \mathrm{nm^{-1}}\) and energies of at least \(E_g\). Nor is 1.9 the model's own static constant, which is \(1+(\hbar\omega_p/E_g)^2=3.6\) with plasma energy \(\hbar\omega_p=22.7\) eV. Screening the ion with the model's own oscillators, in the random-phase approximation without local fields, gives about 40 eV/nm at 5 keV and 0.86 eV/nm at 1 keV, so the 1.7 percent above becomes about 5 percent. The evidence for suppression is the speed dependence, not the ratio of the columns.

### How far this carries over to real LiF

The need for a finite energy step carries over, but neither the size nor the steepness of the suppression can be taken from this model. For the bound electrons, first-order theory needs \(A/\hbar v\ll1\), and this parameter is 2.2 at 5 keV, 5 at 1 keV and 10 at 250 eV. The metal column is first order too. There the electrons' Fermi speed \(v_F\) sets the parameter, \(A/\hbar v_F\approx0.85\), so its friction coefficient is only a rough estimate. Even within first order, Lindhard screening in place of Thomas-Fermi raises it by 14 percent and moves the local power at 1 keV from 0.98 to 1.01. The exponential also reflects the Gaussian orbital; an orbital with a cusp has a power-law tail in \(q\) and a gentler suppression.

Another assumption that can fail in a real target is the fixed gap. A slow proton beside a fluorine ion can shift levels, capture an electron or promote one, and so lower the energy step. Halving the level spacing in the model at fixed density, which also widens the orbital by a factor \(\sqrt2\), raises \(S\) from 0.99 to 45 eV/nm at 1 keV and from 0.0017 to 2.0 eV/nm at 500 eV. Measurements on LiF place the apparent proton onset roughly at a few hundred eV, far below the 6.4 keV free-pair value. A locally reduced energy step would act in that direction, but the model does not establish it as the cause. Thermal carriers are no remedy: \(e^{-E_g/2k_BT}\) is about \(10^{-118}\) at 300 K.

Nor does weak electronic stopping mean that the proton stops losing energy. Classical scattering in the universal screened potential gives a nuclear stopping of about 5.9 eV/nm at 250 eV and 4.4 eV/nm at 1 keV for this target.

For your coating, do not carry the 5 keV value linearly all the way down to 250 eV. Use measured low-energy electronic stopping for LiF, or a calculation that lets the electronic levels respond to the proton, and add nuclear stopping separately. The numerical output lists the remaining intermediate values.

## Numbers as computed

```
Gap: 14.0 eV; cubic cell: 0.40 nm
Active electron density: 375.0 nm^-3
Pair masses: 1.0 and 3.0 electron masses
Free-pair threshold speed: 1.1096e+06 m/s
Free-pair threshold proton energy: 6.427 keV
Sampled pair-stopping ratio: 4.473; law: 4.438
Fermi wave number: 22.31 nm^-1; speed: 2.583e+06 m/s
Screening wave number: 23.17 nm^-1
Metal logarithmic factor: 0.3809
Metal friction coefficient: 6.088e-15 kg/s
Proton 250 eV: speed 2.188e+05 m/s, gap/(hbar v) 97.19 nm^-1
  x 25.706; L 1.285e-13
  S insulator 4.611e-09 eV/nm; linear metal 8.32 eV/nm
  S / own linear extrapolation from 5 keV: 1.591e-10
Proton 500 eV: speed 3.095e+05 m/s, gap/(hbar v) 68.72 nm^-1
  x 12.853; L 9.493e-08
  S insulator 1.703e-03 eV/nm; linear metal 11.76 eV/nm
  S / own linear extrapolation from 5 keV: 4.156e-05
Proton 1000 eV: speed 4.377e+05 m/s, gap/(hbar v) 48.59 nm^-1
  x 6.427; L 1.106e-04
  S insulator 9.920e-01 eV/nm; linear metal 16.63 eV/nm
  S / own linear extrapolation from 5 keV: 1.711e-02
Proton 2000 eV: speed 6.190e+05 m/s, gap/(hbar v) 34.36 nm^-1
  x 3.213; L 4.984e-03
  S insulator 2.236e+01 eV/nm; linear metal 23.52 eV/nm
  S / own linear extrapolation from 5 keV: 2.727e-01
Proton 5000 eV: speed 9.787e+05 m/s, gap/(hbar v) 21.73 nm^-1
  x 1.285; L 7.224e-02
  S insulator 1.296e+02 eV/nm; linear metal 37.19 eV/nm
  S / own linear extrapolation from 5 keV: 1.000e+00
Local speed exponent at 1 keV, insulator: 12.63
Local speed exponent at 1 keV, metal: 0.980
Cosine crystal potential amplitude: 16.40 eV
Umklapp order 1: proton 9570.7 eV, squared matrix element 2.884e-01
Umklapp order 2: proton 2392.7 eV, squared matrix element 1.471e-01
Umklapp order 3: proton 1063.4 eV, squared matrix element 1.536e-02
Umklapp order 6: proton 265.9 eV, squared matrix element 6.557e-08
Born parameter at 250 eV: 10.00
Born parameter at 1000 eV: 5.00
Born parameter at 5000 eV: 2.24
S with halved gap at 250 eV: 3.406e-03 eV/nm
S with halved gap at 500 eV: 1.984e+00 eV/nm
S with halved gap at 1000 eV: 4.471e+01 eV/nm
Rough optical dielectric constant: 1.9
S at 5 keV / its square: 35.90 eV/nm
Recoil change of minimum q at 250 eV: 1.44 percent
Metal drag / linear law at 5 keV: 0.950
log10 thermal factor exp(-Eg/2kT) at 300 K: -117.6
Nuclear stopping at 250 eV: 5.894 eV/nm
Nuclear stopping at 1000 eV: 4.373 eV/nm
Nuclear stopping at 5000 eV: 2.095 eV/nm
```
